\section*{How do the mask counts for split lines and split vias respond to pitch, aperture and source?}

I want to print lines at 18 nm pitch, and a square array of vias at 18 nm pitch in both directions, by splitting each pattern among $N$ EUV exposures. The wavelength is $\lambda=13.5$ nm, the numerical aperture is $\mathrm{NA}=0.33$, and the source may use points out to the pupil edge. Each line mask takes every $N$th line. The via masks are shifted copies of one square lattice.

How does the smallest $N$ change for lines and for vias if I change one thing at a time?

\begin{itemize}
\item[(a)] The pitch falls to 16 nm.
\item[(b)] The pitch falls to 12 nm.
\item[(c)] The aperture rises to 0.55.
\item[(d)] The source is limited to a fraction $\sigma=0.5$ of the pupil radius.
\end{itemize}

I would like to see the sign and size of each effect by reasoning before the numbers go in.

\section*{Answer}

Change (a) alters neither count. Change (b) doubles the number of via masks and leaves the line masks alone. Change (c) brings both patterns to a single exposure. Change (d) adds one via mask and no line mask. The reason is that the demand for via masks grows as the square of the demand for line masks, while both counts move in steps.

\subsection*{The two counting rules}

I use scalar imaging of thin periodic masks through a circular pupil. Pupil coordinates are direction sines at the wafer, so the pupil has radius NA. A mask counts as printable if the orders named below pass the pupil; overlay and resist limits are left out.

\textbf{Lines.} A grating of pitch $P$ needs two beams, the zeroth and one first order. They lie $\lambda/P$ apart, and two points in the pupil are at most $2\,\mathrm{NA}$ apart. With $P=Np$,
\begin{equation}
N\ \ge\ Q_{\rm l}=\frac{\lambda}{2\,\mathrm{NA}\,p}.
\label{eq:lines}
\end{equation}

\textbf{Vias.} Here each source point must send four beams through the pupil: the orders $(0,0)$, $(1,0)$, $(0,1)$ and $(1,1)$. With equal amplitudes and phases, a square lattice of pitch $P$ then gives the normalised intensity
\begin{equation}
I(x,y)=\cos^2\!\frac{\pi x}{P}\,\cos^2\!\frac{\pi y}{P},
\end{equation}
which has one bright spot per cell.

Let a mask have any lattice with one via per cell of area $A$. If it takes one via in $N$, then $A=Np^2$. Its four orders form a parallelogram of area $\lambda^2/A$ in the pupil. Neither diagonal can exceed $2\,\mathrm{NA}$, and the area is half the product of the diagonals times the sine of the angle between them. The area is therefore at most $2\,\mathrm{NA}^2$, which gives
\begin{equation}
N\ \ge\ Q_{\rm v}=\frac{\lambda^2}{2\,\mathrm{NA}^2p^2}=2Q_{\rm l}^2 .
\label{eq:vias}
\end{equation}

\textbf{Square masks.} A square sublattice is spanned by $(a,b)p$ and $(-b,a)p$ with integers $a$ and $b$. Its cell has area $(a^2+b^2)p^2$, so
\begin{equation}
N=a^2+b^2 .
\label{eq:squares}
\end{equation}
The allowed counts up to eight are 1, 2, 4, 5 and 8. Each allowed $N\ge Q_{\rm v}$ does work: the mask pitch is $\sqrt N\,p$, the four orders form a square with diagonal $\sqrt2\,\lambda/(\sqrt N\,p)\le2\,\mathrm{NA}$, and this square fits in the pupil.

\subsection*{Starting point}

At 18 nm, $Q_{\rm l}=1.14$, so the lines need 2 masks. For the vias $Q_{\rm v}=2.58$. The bound (\ref{eq:vias}) alone would leave $N=3$ open, but that is not a sum of two squares, so the vias need 4 masks.

\subsection*{Prediction by reasoning}

\textbf{(a) and (b): smaller pitch.} Both demands rise, so neither count can fall. Solved for the pitch, the rules say that $N$ masks suffice down to
\begin{equation}
p_{\rm l}(N)=\frac{\lambda}{2\,\mathrm{NA}\,N},\qquad
p_{\rm v}(N)=\frac{\lambda}{\sqrt2\,\mathrm{NA}\sqrt N}.
\end{equation}
The present line masks last down to 10.2 nm and the present via masks down to 14.5 nm. A pitch of 16 nm lies above both limits, so (a) costs nothing.

A pitch of 12 nm lies above the line limit but below the via limit. The next allowed via count, 5, lasts down to 12.9 nm, which is still too coarse. The one after it, 8, lasts down to 10.2 nm. So (b) takes the vias to 8 masks and leaves the lines unchanged.

\textbf{(c): larger aperture.} Both demands fall. One exposure suffices for lines if $\mathrm{NA}\ge\lambda/(2p)=0.375$, and for vias if $\mathrm{NA}\ge\lambda/(\sqrt2\,p)=0.530$. The new aperture passes both thresholds, so both counts drop to one. The vias lose more masks because they started with more.

\textbf{(d): smaller source.} The zeroth order now lies within $\sigma\,\mathrm{NA}$ of the pupil centre, while the other orders may still reach the edge. The largest distance from the zeroth order to another order therefore falls from $2\,\mathrm{NA}$ to $(1+\sigma)\mathrm{NA}$. For lines this distance is $\lambda/P$; for square via masks it is the diagonal $\sqrt2\,\lambda/P$.

The full diagonal can be used. Put its ends at $-\sigma\,\mathrm{NA}$ and $+\mathrm{NA}$ on one axis through the centre. The other two corners then lie at radius $\mathrm{NA}\sqrt{(1+\sigma^2)/2}$, which is inside the pupil. Both rules thus keep their form for these masks, with the replacement
\begin{equation}
\mathrm{NA}\ \to\ \frac{1+\sigma}{2}\,\mathrm{NA}.
\label{eq:sigma}
\end{equation}

The line demand grows by the factor $2/(1+\sigma)=1.33$, and the via demand by its square, 1.78. The lines could take a factor of 1.76 before they needed another mask, so they stay as they are. The vias could take 1.55 with 4 masks and 1.94 with 5. Their growth factor lies between these two values, so they need 5 masks.

\subsection*{Check by calculation}

Equations (\ref{eq:lines}) and (\ref{eq:vias}), with (\ref{eq:sigma}) for case (d), give the demands below. The line count is $Q_{\rm l}$ rounded up to an integer. The via count is the smallest sum of two squares that is at least $Q_{\rm v}$.

\begin{center}
\begin{tabular}{lcccc}
Case & $Q_{\rm l}$ & Line masks & $Q_{\rm v}$ & Via masks \\
\hline
Start & 1.14 & 2 & 2.58 & 4 \\
(a) $p=16$ nm & 1.28 & 2 & 3.27 & 4 \\
(b) $p=12$ nm & 1.70 & 2 & 5.81 & 8 \\
(c) $\mathrm{NA}=0.55$ & 0.682 & 1 & 0.930 & 1 \\
(d) $\sigma=0.5$ & 1.52 & 2 & 4.59 & 5 \\
\end{tabular}
\end{center}

All four predictions hold. Case (b) shows both parts of the via rule at work. The bound (\ref{eq:vias}) by itself rounds up to 6, and the square-lattice condition (\ref{eq:squares}) lifts this to 8.

The mask pitch confirms the step. At $\mathrm{NA}=0.33$ with the full source, a square via mask needs a pitch of at least $\lambda/(\sqrt2\,\mathrm{NA})=28.9$ nm. Splitting the 12 nm array among 5 masks gives $\sqrt5\,p=26.8$ nm, which fails. Splitting it among 8 gives $\sqrt8\,p=33.9$ nm, which passes.